**Instantaneous diffusion: echo decay of randomly placed donor spins**

The program examines the two-pulse echo decay exp(−t/T_ID), with 1/T_ID = [4π²/(9√3)] D n f sin²(θ₂/2) and D = μ₀g²μ_B²/(4πħ). Here n is the donor density, f the fraction of donors in the excited line, θ₂ the refocusing-pulse angle and t the total echo time. It asserts that quadrature reproduces the volume integral and that a four-spin density-matrix calculation reproduces the factor contributed by each partner. It also asserts that echoes sampled from random donor positions, spin states and flips agree with the law, within sampling error and a small finite-size allowance, for four combinations of density, angle and delay. Further assertions cover a pair with flip-flops in the broad-line and zero-spread limits, the angle of largest echo, and a bound on the estimated effect of exchange. For 10¹⁵ cm⁻³ phosphorus donors in purified silicon with one hyperfine line excited, the output gives T_ID = 2.42 ms at 180° and 9.70 ms at 60°. The remaining lines estimate the size of neglected effects for rough typical parameters.

## Verification by program

```python
"""Instantaneous diffusion in the two-pulse echo of randomly placed donors.

Result under test: the echo at total time t = 2*tau decays as exp(-t/T_ID),
  1/T_ID = 4 pi^2/(9 sqrt 3) * D * n * f * sin^2(theta2/2),
  D = mu0 g^2 muB^2/(4 pi hbar).
n: donor density, f: fraction of donors in the excited line,
theta2: angle of the refocusing pulse, tau: delay between the pulses.
Pair coupling: A = D (1 - 3 cos^2)/r^3, multiplying S1z S2z (angular units).
Internal units: nm, s, rad/s.  Densities are entered in cm^-3.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.special import gamma

rng = np.random.default_rng(12345)
PER_CM3 = 1e-21                       # cm^-3 expressed in nm^-3
muB = const.physical_constants["Bohr magneton"][0]

# Rough typical inputs for phosphorus donors in purified silicon-28
g_factor = 1.9985
density_cm3 = 1e15
line_fraction = 0.5
temperature = 7.0                     # K
field = 0.35                          # T
linewidth_tesla = 2e-6                # full width at half maximum
spin_lattice_time = 0.3               # s, rough, near 7 K
hyperfine_hz = 117e6
pi_pulse_time = 0.2e-6                # s
bohr_radius = 2.0                     # nm, isotropic effective value
permittivity = 11.7
si29_fraction = 50e-6
si29_gamma = 5.32e7                   # rad/s/T, magnitude
drive_spread = 0.10                   # relative spread of pulse angle

D = const.mu_0 * (g_factor * muB)**2 / (4*np.pi*const.hbar) * 1e27
VOLUME_FACTOR = 8*np.pi**2 / (9*np.sqrt(3))


def decay_rate(n_cm3, theta2, fraction=line_fraction):
    flip = np.sin(theta2/2)**2
    return 0.5*VOLUME_FACTOR*D*n_cm3*PER_CM3*fraction*flip


# --- Volume integral of 1 - cos(A tau), by quadrature, with D*tau = 1 ---
def radial_integral(a):
    cut = 50.0                        # variable x = 1/r^3
    near = quad(lambda x: 2*np.sin(a*x/2)**2/x**2, 0, cut, limit=400)[0]
    tail = quad(lambda x: 1/x**2, cut, np.inf, weight="cos", wvar=a)[0]
    return (near + 1/cut - tail)/3


nodes, weights = np.polynomial.legendre.leggauss(6)
magic = 1/np.sqrt(3)
volume_numeric = 0.0
for low, high in ((0, magic), (magic, 1)):
    cosines = low + (high-low)*(nodes+1)/2
    values = [radial_integral(abs(1-3*c*c)) for c in cosines]
    volume_numeric += 4*np.pi*(high-low)/2*np.dot(weights, values)
assert abs(volume_numeric/VOLUME_FACTOR - 1) < 1e-5

# --- Density matrix of three resonant spins and one spectator ---
sx = np.array([[0, 1], [1, 0]], complex)/2
sy = np.array([[0, -1j], [1j, 0]])/2
sz = np.diag([0.5, -0.5]).astype(complex)
one = np.eye(2, dtype=complex)


def kron_all(factors):
    out = np.eye(1, dtype=complex)
    for factor in factors:
        out = np.kron(out, factor)
    return out


def embed(op, site):
    return kron_all([op if k == site else one for k in range(4)])


def rotation(op, angle):
    single = np.cos(angle/2)*one - 2j*np.sin(angle/2)*op
    return kron_all([single]*3 + [one])


z_values = [np.real(np.diag(embed(sz, k))) for k in range(4)]
pair_phase = np.array([[0, 0.9, -1.7, 0.6], [0.9, 0, 1.3, -2.1],
                       [-1.7, 1.3, 0, 0.8], [0.6, -2.1, 0.8, 0]])
coupling_phase = sum(pair_phase[i, j]*z_values[i]*z_values[j]
                     for i in range(4) for j in range(i))
raising = sum(embed(sx + 1j*sy, k) for k in range(3))
polarization = 0.7
rho_start = kron_all([one/2 + polarization*sz]*4)
first = rotation(sy, np.pi/2)
rho_first = first @ rho_start @ first.conj().T
four_spin_error = 0.0
for theta2 in (np.pi, 2.0, 1.1):
    second = rotation(sx, theta2)
    signal = 0.0
    # Four phases per spin average the offset harmonics exactly.
    for phases in itertools.product(np.arange(4)*np.pi/2, repeat=3):
        total = coupling_phase + sum(p*z for p, z in zip(phases, z_values))
        u = np.exp(-1j*total)
        evolution = np.outer(u, u.conj())
        rho = second @ (rho_first*evolution) @ second.conj().T
        signal += np.trace((rho*evolution) @ raising)/64
    flip = np.sin(theta2/2)**2
    predicted = 0.0
    for i in range(3):
        product = 1.0
        for j in range(3):
            if j != i:
                product *= 1 - flip*(1-np.cos(pair_phase[i, j]))
        predicted += polarization/2*flip*product
    four_spin_error = max(four_spin_error,
                          abs(abs(signal) - abs(predicted)))
assert four_spin_error < 1e-12

# --- Random positions, spin states and flips, against the decay law ---
def sampled_echo(n_cm3, theta2, tau, samples=30000, partners=300):
    radius_cubed = 3*partners/(4*np.pi*n_cm3*PER_CM3)
    results = []
    for _ in range(samples//5000):
        shape = (5000, partners)
        r_cubed = radius_cubed*(1-rng.random(shape))
        c = rng.uniform(-1, 1, shape)
        coupling = D*(1-3*c*c)/r_cubed
        before = rng.integers(0, 2, shape) - 0.5
        resonant = rng.random(shape) < line_fraction
        turned = rng.random(shape) < np.sin(theta2/2)**2
        after = np.where(resonant & turned, -before, before)
        phase = np.sum(coupling*(after-before), axis=1)*tau
        results.append(np.cos(phase))
    results = np.concatenate(results)
    return results.mean(), results.std()/np.sqrt(len(results))


sample_rows = []
for n_cm3, degrees, tau in ((1e15, 180, 1.2e-3), (1e15, 90, 1.2e-3),
                            (3e15, 180, 0.6e-3), (3e15, 60, 1.5e-3)):
    angle = np.radians(degrees)
    mean, error = sampled_echo(n_cm3, angle, tau)
    law = np.exp(-2*tau*decay_rate(n_cm3, angle))
    # Allowance 0.004: finite sphere and fixed number of partners.
    assert abs(mean-law) < 4.5*error + 0.004
    sample_rows.append((n_cm3, degrees, 2*tau*1e3, mean, error, law))

# --- Worked example ---
n = density_cm3*PER_CM3
T_pi = 1/decay_rate(density_cm3, np.pi)
tau_example = T_pi/2
long_time = 10e-3


def echo_height(angle):
    flip = np.sin(angle/2)**2
    return flip*np.exp(-long_time*decay_rate(density_cm3, angle))


search = minimize_scalar(lambda a: -echo_height(a), bounds=(0.01, np.pi),
                         method="bounded", options={"xatol": 1e-9})
best_angle = 2*np.arcsin(np.sqrt(min(1, T_pi/long_time)))
assert abs(search.x-best_angle) < 1e-5

# --- Pair with flip-flops: broad line, then no offset spread ---
neighbour = gamma(4/3)*(4*np.pi*n*line_fraction/3)**(-1/3)
pair_coupling = D/neighbour**3
electron_gamma = g_factor*muB/const.hbar
sigma = electron_gamma*linewidth_tesla/(2*np.sqrt(2*np.log(2)))


def pair_echo(offset_difference):
    delta = np.asarray(offset_difference)[:, None, None]
    zz, xx, yy = np.kron(sz, sz), np.kron(sx, sx), np.kron(sy, sy)
    h = delta*(np.kron(sz, one)-np.kron(one, sz))/2
    h = h + pair_coupling*(zz-(xx+yy)/2)
    energy, vec = np.linalg.eigh(h)
    vec_dagger = vec.conj().transpose(0, 2, 1)
    u = (vec*np.exp(-1j*energy*tau_example)[:, None, :]) @ vec_dagger
    whole = u @ (-4*xx) @ u
    total_x = np.kron(sx, one) + np.kron(one, sx)
    rho = whole @ total_x @ whole.conj().transpose(0, 2, 1)
    overlap = np.einsum("kij,ji->k", rho, total_x).real
    return overlap/np.trace(total_x @ total_x).real


spread = np.sqrt(2)*sigma
offsets = np.linspace(-5*spread, 5*spread, 20001)
gauss = np.exp(-offsets**2/(2*spread**2))
pair_broad = np.dot(gauss, pair_echo(offsets))/gauss.sum()
pair_narrow = pair_echo(np.array([0.0]))[0]
pair_angle = pair_coupling*tau_example
assert abs(pair_broad-np.cos(pair_angle)) < 0.02
assert abs(pair_narrow-np.cos(1.5*pair_angle)) < 1e-9

# --- Sizes of neglected effects ---
# Exchange of scaled hydrogen atoms at large distance, S1z S2z part only.
# Inside 20 nm both phases are already scrambled.
r = np.linspace(20, 100, 8001)[:, None]
c = ((np.arange(200)+0.5)/200)[None, :]
hartree_rate = const.e**2/(4*np.pi*const.epsilon_0*permittivity
                           * bohr_radius*1e-9)/const.hbar
x = r/bohr_radius
exchange = 1.642*hartree_rate*x**2.5*np.exp(-2*x)
dipolar = D*(1-3*c*c)/r**3
difference = (np.cos(dipolar*tau_example)
              - np.cos((dipolar+exchange)*tau_example))
extra_volume = 4*np.pi*np.sum(difference*r*r)*(r[1, 0]-r[0, 0])/200
exchange_change = extra_volume/(VOLUME_FACTOR*D*tau_example)
assert abs(exchange_change) < 0.05

lattice_flip = T_pi/(2*spin_lattice_time)
golden_rate = 2*np.pi*(pair_coupling/4)**2/(sigma*np.sqrt(4*np.pi))
atom_density = 8/0.5431**3            # silicon atoms per nm^3
nuclear_D = const.mu_0*si29_gamma**2*const.hbar/(4*np.pi)*1e27
nuclear_rate = nuclear_D*atom_density*si29_fraction
rabi = np.pi/pi_pulse_time
other_line = rabi**2/(rabi**2+(2*np.pi*hyperfine_hz)**2)
mean_flip = (1+np.exp(-(drive_spread*np.pi)**2/2))/2
thermal_polarization = np.tanh(g_factor*muB*field
                               / (2*const.k*temperature))

print("INPUTS (rough typical values, Si-28:P)")
print(f"donor density: {density_cm3:.1e} cm^-3; line fraction {line_fraction}")
print(f"g factor: {g_factor}; field {field} T; temperature {temperature} K")
print(f"linewidth: {linewidth_tesla*1e6:.1f} uT; T1 {spin_lattice_time} s")
print(f"pi pulse: {pi_pulse_time*1e6:.1f} us; "
      f"hyperfine {hyperfine_hz/1e6:.0f} MHz")
print(f"Bohr radius: {bohr_radius} nm; permittivity {permittivity}")
print(f"Si-29 content: {si29_fraction*1e6:.0f} ppm; "
      f"drive spread {drive_spread*100:.0f} %")
print("CHECKS")
print(f"volume integral/(D tau), quadrature: {volume_numeric:.6f}")
print(f"volume integral/(D tau), formula:    {VOLUME_FACTOR:.6f}")
print(f"four-spin echo, largest error: {four_spin_error:.1e}")
print("sampled donors: n/cm^-3, angle/deg, t/ms, echo, std error, law")
for row in sample_rows:
    print("  {:.0e} {:4d} {:.1f} {:.4f} {:.4f} {:.4f}".format(*row))
print("RESULTS")
print(f"dipolar constant D: {D:.4e} rad nm^3/s")
print(f"decay rate at 180 deg: {1/T_pi:.1f} s^-1")
print("angle/deg, sin^2(angle/2), T_ID/ms at the example density")
for degrees in (180, 120, 90, 60, 30):
    angle = np.radians(degrees)
    print(f"  {degrees:3d} {np.sin(angle/2)**2:.4f} "
          f"{1e3/decay_rate(density_cm3, angle):.2f}")
print("density/cm^-3, T_ID/ms at 180 deg")
for n_cm3 in (1e14, 1e15, 1e16):
    print(f"  {n_cm3:.0e} {1e3/decay_rate(n_cm3, np.pi):.3f}")
print(f"best angle at t = {long_time*1e3:.0f} ms: "
      f"{np.degrees(best_angle):.1f} deg")
print(f"echo there, best angle: {echo_height(best_angle):.4f}; "
      f"180 deg: {echo_height(np.pi):.4f}")
print("NEGLECTED EFFECTS (t = T_ID at 180 deg)")
print(f"mean nearest resonant neighbour: {neighbour:.1f} nm")
print(f"coupling D/r^3 there: {pair_coupling:.0f} rad/s; "
      f"line sigma {sigma:.2e} rad/s")
print(f"pair echo with flip-flops, broad line: {pair_broad:.4f}")
print(f"cos(A tau): {np.cos(pair_angle):.4f}; "
      f"no offset spread: {pair_narrow:.4f}")
print(f"exchange, relative change of exponent: {exchange_change:.1e}")
print(f"partner T1 flip probability: {lattice_flip:.1e}")
print(f"flip-flop probability, one pair at mean distance: "
      f"{golden_rate*T_pi:.1e}")
print(f"Si-29 flip-flop rate times t: {nuclear_rate*T_pi:.1e}")
print(f"other-line flip probability, at most: {other_line:.1e}")
print(f"mean flip probability with drive spread: {mean_flip:.3f}")
print(f"thermal polarization: {thermal_polarization:.3f}")
print("no test failed")
```

It prints:

```
INPUTS (rough typical values, Si-28:P)
donor density: 1.0e+15 cm^-3; line fraction 0.5
g factor: 1.9985; field 0.35 T; temperature 7.0 K
linewidth: 2.0 uT; T1 0.3 s
pi pulse: 0.2 us; hyperfine 117 MHz
Bohr radius: 2.0 nm; permittivity 11.7
Si-29 content: 50 ppm; drive spread 10 %
CHECKS
volume integral/(D tau), quadrature: 5.065083
volume integral/(D tau), formula:    5.065083
four-spin echo, largest error: 8.3e-17
sampled donors: n/cm^-3, angle/deg, t/ms, echo, std error, law
  1e+15  180 2.4 0.3693 0.0038 0.3716
  1e+15   90 2.4 0.6083 0.0033 0.6096
  3e+15  180 1.2 0.2310 0.0040 0.2265
  3e+15   60 3.0 0.4010 0.0037 0.3953
RESULTS
dipolar constant D: 3.2574e+08 rad nm^3/s
decay rate at 180 deg: 412.5 s^-1
angle/deg, sin^2(angle/2), T_ID/ms at the example density
  180 1.0000 2.42
  120 0.7500 3.23
   90 0.5000 4.85
   60 0.2500 9.70
   30 0.0670 36.19
density/cm^-3, T_ID/ms at 180 deg
  1e+14 24.244
  1e+15 2.424
  1e+16 0.242
best angle at t = 10 ms: 59.0 deg
echo there, best angle: 0.0892; 180 deg: 0.0162
NEGLECTED EFFECTS (t = T_ID at 180 deg)
mean nearest resonant neighbour: 69.8 nm
coupling D/r^3 there: 958 rad/s; line sigma 1.49e+05 rad/s
pair echo with flip-flops, broad line: 0.3950
cos(A tau): 0.3981; no offset spread: -0.1705
exchange, relative change of exponent: -3.3e-04
partner T1 flip probability: 4.0e-03
flip-flop probability, one pair at mean distance: 1.7e-03
Si-29 flip-flop rate times t: 1.8e-04
other-line flip probability, at most: 4.6e-04
mean flip probability with drive spread: 0.976
thermal polarization: 0.034
no test failed
```
